# Gaussian depth resolution from the damping of a sinusoidal composition profile: test program

```python
"""
Result under test: a sinusoidal composition profile of period P, blurred by a
Gaussian depth response of standard deviation sigma, keeps the fraction
    m = exp(-2 pi^2 sigma^2 / P^2)
of its amplitude, so that sigma = P/(2 pi) * sqrt(2 ln(1/m)).
Lengths are in nm. Amplitude is half the peak-to-valley swing about the mean.
Also sized: exponential tails (mixing, electron escape), averaging over a depth
increment, preferential sputtering, and a composition-dependent erosion rate.
"""
import numpy as np
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.signal import fftconvolve
from scipy.stats import norm

period = 10.0            # nm
kept = 0.45              # measured amplitude / true amplitude
kept_error = 0.02
mean_x, amp_x = 0.5, 0.1
mixing, escape = 1.0, 1.0  # nm, rough values
increment = 0.5          # nm per data point
yield_ratio = 1.5        # sputter yield of component B over that of A
k = 2 * np.pi / period


def sigma_formula(m):
    return period / (2 * np.pi) * np.sqrt(2 * np.log(1 / m))


def gaussian(u, s):
    return np.exp(-u**2 / (2 * s**2)) / (s * np.sqrt(2 * np.pi))


def kept_by_quadrature(s):
    return quad(lambda u: gaussian(u, s) * np.cos(k * u),
                -10 * s, 10 * s, epsabs=1e-12, limit=200)[0]


def sigma_by_search(m):
    return brentq(lambda s: kept_by_quadrature(s) - m, 0.2, 6.0, xtol=1e-12)


def fit_wave(z, signal, wave_period):
    """Least-squares mean, amplitude and phase of one sinusoid."""
    q = 2 * np.pi / wave_period
    design = np.column_stack([np.ones_like(z), np.cos(q * z), np.sin(q * z)])
    c = np.linalg.lstsq(design, signal, rcond=None)[0]
    return c[0], np.hypot(c[1], c[2]), np.arctan2(c[2], c[1])


# Inversion: closed formula against root search on the convolution integral
sigma = sigma_formula(kept)
sigma_search = sigma_by_search(kept)
assert abs(sigma - sigma_search) < 1e-7

# Error propagation against inversion at both ends of the error interval
sigma_error = sigma * kept_error / (2 * kept * np.log(1 / kept))
sigma_high = sigma_by_search(kept - kept_error)
sigma_low = sigma_by_search(kept + kept_error)
assert abs(sigma_error - (sigma_high - sigma_low) / 2) < 1e-3

# Finite film of eight periods, blurred on a grid, fitted in its interior
h = 0.02
z = -20 + h * np.arange(6001)
film = np.where((z >= 0) & (z <= 80), mean_x + amp_x * np.cos(k * z), 0.0)
u = h * np.arange(-1000, 1001)
blurred = fftconvolve(film, gaussian(u, sigma) * h, mode="same")
inside = slice(2000, 4000)   # 20 nm to 60 nm: four whole periods
fit_mean, fit_amp, fit_phase = fit_wave(z[inside], blurred[inside], period)
assert abs(fit_amp / amp_x - kept) < 1e-6
assert abs(fit_mean - mean_x) < 1e-6 and abs(fit_phase) < 1e-6

# Width of a blurred step between 16 and 84 percent
step = cumulative_trapezoid(gaussian(u, sigma), u, initial=0)
step_width = np.interp(0.84, step, u) - np.interp(0.16, step, u)
assert abs(step_width - 2 * norm.ppf(0.84) * sigma) < 1e-3

# Averaging over each depth increment
per_bin = int(round(increment / h))
z_bin = z[inside].reshape(-1, per_bin).mean(axis=1)
y_bin = blurred[inside].reshape(-1, per_bin).mean(axis=1)
bin_factor = np.sin(k * increment / 2) / (k * increment / 2)
assert abs(fit_wave(z_bin, y_bin, period)[1] / fit_amp - bin_factor) < 1e-4
sigma_bin = sigma_formula(kept / bin_factor)

# Response with two exponential tails that has the same measured amplitude;
# mixing and electron escape are assumed to act independently
tail_factor = 1 / np.sqrt((1 + (k * mixing)**2) * (1 + (k * escape)**2))
gauss_factor = kept / tail_factor
sigma_core = sigma_formula(gauss_factor)
hv = 0.01
v = hv * np.arange(-4000, 4001)


def one_sided(x, length):
    """Exponential for x >= 0, with half weight at the jump."""
    return np.heaviside(x, 0.5) * np.exp(-np.abs(x) / length) / length


response = fftconvolve(gaussian(v, sigma_core), one_sided(v, mixing),
                       mode="same") * hv
response = fftconvolve(response, one_sided(-v, escape), mode="same") * hv


def kept_with_tails(p):
    return abs(np.sum(response * np.exp(2j * np.pi * v / p)) * hv)


area = np.sum(response) * hv
centre = np.sum(v * response) * hv / area
total_std = np.sqrt(np.sum((v - centre)**2 * response) * hv / area)
assert abs(area - 1) < 1e-4
assert abs(kept_with_tails(period) - kept) < 1e-4
assert abs(total_std - np.sqrt(sigma_core**2 + mixing**2 + escape**2)) < 1e-3

# A second period separates a pure Gaussian from a response with tails
other_periods = (5.0, 20.0)
pure = [np.sum(gaussian(v, sigma) * np.cos(2 * np.pi * v / p)) * hv
        for p in other_periods]
tails = [kept_with_tails(p) for p in other_periods]
for p, value in zip(other_periods, pure):
    assert abs(value - kept**((period / p)**2)) < 1e-6
assert tails[0] > pure[0] and tails[1] < pure[1]


# Preferential sputtering: relax the surface fraction of B to steady state.
# Using this for a modulated film assumes that the altered layer is much
# thinner than the period
def sputter_to_steady_state(bulk):
    surface = bulk
    for _ in range(4000):
        total_yield = (1 - surface) + yield_ratio * surface
        surface += 0.05 * (total_yield * bulk - yield_ratio * surface)
    return surface, (1 - surface) + yield_ratio * surface


for bulk in (0.2, 0.5, 0.8):
    surface, total_yield = sputter_to_steady_state(bulk)
    assert abs(surface - bulk / (bulk + yield_ratio * (1 - bulk))) < 1e-9
    assert abs(1 / total_yield - ((1 - bulk) + bulk / yield_ratio)) < 1e-9
half_swing = kept * amp_x
surface_high = sputter_to_steady_state(mean_x + half_swing)[0]
surface_low = sputter_to_steady_state(mean_x - half_swing)[0]
surface_scale = (surface_high - surface_low) / (2 * half_swing)
slope = yield_ratio / (mean_x + yield_ratio * (1 - mean_x))**2
assert abs(surface_scale - slope) < 1e-3
surface_mean = sputter_to_steady_state(mean_x)[0]
sigma_surface = sigma_formula(kept / surface_scale)

# Erosion rate follows composition, but time is converted linearly to depth
depth = np.linspace(0, 4 * period, 8001)
x_true = mean_x + amp_x * np.cos(k * depth)
dwell = (1 - x_true) + x_true / yield_ratio
assigned = cumulative_trapezoid(dwell, depth, initial=0)
assigned *= depth[-1] / assigned[-1]
dwell_mod = (dwell.max() - dwell.min()) / (dwell.max() + dwell.min())
uniform = np.linspace(0, 4 * period, 8000, endpoint=False)
rate_factors, harmonics = [], []
for lag in (0.0, 0.7, np.pi / 2):
    warped = np.interp(uniform, assigned, np.cos(k * depth + lag))
    rate_factors.append(fit_wave(uniform, warped, period)[1])
    harmonics.append(fit_wave(uniform, warped, period / 2)[1])
rate_factor = min(rate_factors)
assert max(abs(f - 1) for f in rate_factors) < dwell_mod**2
assert all(abs(a - dwell_mod / 2) < 0.05 * dwell_mod for a in harmonics)
sigma_rate = sigma_formula(kept / rate_factor)

print(f"Modulation period: {period:.1f} nm")
print(f"Wavenumber k: {k:.5f} 1/nm")
print(f"Kept amplitude fraction m: {kept:.2f} +/- {kept_error:.2f}")
print(f"ln(1/m): {np.log(1 / kept):.5f}")
print(f"sqrt(2 ln(1/m)): {np.sqrt(2 * np.log(1 / kept)):.5f}")
print(f"period/(2 pi): {1 / k:.5f} nm")
print(f"SIGMA from formula: {sigma:.4f} nm")
print(f"Sigma from root search on integral: {sigma_search:.4f} nm")
print(f"Sigma error from m, linear: {sigma_error:.4f} nm")
print(f"Sigma at m - error: {sigma_high:.4f} nm")
print(f"Sigma at m + error: {sigma_low:.4f} nm")
print(f"Step width, 16 to 84 percent: {step_width:.3f} nm")
print(f"Step width / sigma: {step_width / sigma:.4f}")
print(f"True mean and amplitude: {mean_x:.2f}, {amp_x:.3f}")
print(f"Blurred film, fitted mean: {fit_mean:.5f}")
print(f"Blurred film, fitted amplitude: {fit_amp:.5f}")
print("-- exponential tails --")
print(f"Mixing, escape lengths: {mixing:.1f}, {escape:.1f} nm")
print(f"Amplitude factor of both tails: {tail_factor:.4f}")
print(f"Amplitude factor left to Gaussian: {gauss_factor:.4f}")
print(f"Sigma of Gaussian part: {sigma_core:.4f} nm")
print(f"Standard deviation of whole response: {total_std:.4f} nm")
for p, a, b in zip(other_periods, pure, tails):
    print(f"Kept at {p:.0f} nm: pure Gaussian {a:.4f}, with tails {b:.4f}")
print("-- averaging over depth increment --")
print(f"Increment: {increment:.1f} nm, factor {bin_factor:.5f}")
print(f"Sigma after correction: {sigma_bin:.4f} nm")
print("-- preferential sputtering, uncalibrated signal --")
print(f"Yield ratio B/A: {yield_ratio:.1f}")
print(f"Surface fraction of B at mean: {surface_mean:.4f}")
print(f"Amplitude scale, simulated: {surface_scale:.4f}")
print(f"Amplitude scale, first order: {slope:.4f}")
print(f"Sigma after correction: {sigma_surface:.4f} nm")
print("-- composition-dependent erosion rate --")
print(f"Relative dwell-time modulation: {dwell_mod:.4f}")
print(f"Smallest fundamental factor: {rate_factor:.6f}")
print(f"Largest second harmonic / fundamental: {max(harmonics):.4f}")
print(f"Sigma after correction: {sigma_rate:.4f} nm")
print("success")
```

Running it gives:

```
Modulation period: 10.0 nm
Wavenumber k: 0.62832 1/nm
Kept amplitude fraction m: 0.45 +/- 0.02
ln(1/m): 0.79851
sqrt(2 ln(1/m)): 1.26373
period/(2 pi): 1.59155 nm
SIGMA from formula: 2.0113 nm
Sigma from root search on integral: 2.0113 nm
Sigma error from m, linear: 0.0560 nm
Sigma at m - error: 2.0678 nm
Sigma at m + error: 1.9558 nm
Step width, 16 to 84 percent: 4.000 nm
Step width / sigma: 1.9889
True mean and amplitude: 0.50, 0.100
Blurred film, fitted mean: 0.50000
Blurred film, fitted amplitude: 0.04500
-- exponential tails --
Mixing, escape lengths: 1.0, 1.0 nm
Amplitude factor of both tails: 0.7170
Amplitude factor left to Gaussian: 0.6277
Sigma of Gaussian part: 1.5361 nm
Standard deviation of whole response: 2.0880 nm
Kept at 5 nm: pure Gaussian 0.0410, with tails 0.0602
Kept at 20 nm: pure Gaussian 0.8190, with tails 0.8101
-- averaging over depth increment --
Increment: 0.5 nm, factor 0.99589
Sigma after correction: 2.0061 nm
-- preferential sputtering, uncalibrated signal --
Yield ratio B/A: 1.5
Surface fraction of B at mean: 0.4000
Amplitude scale, simulated: 0.9603
Amplitude scale, first order: 0.9600
Sigma after correction: 1.9596 nm
-- composition-dependent erosion rate --
Relative dwell-time modulation: 0.0400
Smallest fundamental factor: 0.999399
Largest second harmonic / fundamental: 0.0200
Sigma after correction: 2.0105 nm
success
```
